# Equivariant Maps Preserve Symmetry: Relaxation at Peierls and Jahn-Teller Points

## Symmetry preservation by equivariant models

A ring of equal bonds, or an equilateral trimer, is handed to a machine-learned potential and relaxed until every force component is below $10^{-8}$ Ha/bohr. The run ends in a structure as symmetric as the one it began with, and the structure is recorded as stable. In the ring worked out below that record is wrong: the end point is a saddle, 0.28 eV above a dimerised structure. The accuracy of the model plays no part in this, since the exact force of the ring gives the same outcome. The cause is a theorem about equivariant maps, which holds under conditions that must be stated: exact arithmetic, a single-valued force, and an optimiser that respects the symmetry. Hartree atomic units are used.

### The theorem

A configuration is a vector $x$ in a Euclidean space $X$. A group $G$ acts on it by orthogonal matrices $D(g)$, each a rotation or reflection about the centre combined with a permutation of like atoms, and on the outputs by orthogonal matrices $D'(g)$. A map $f$ is equivariant if

$$f(D(g)x)=D'(g)f(x)\quad\text{for all } g\in G. \tag{1}$$

Let $G_0$ be the stabiliser of $x_0$, the set of $g$ with $D(g)x_0=x_0$, taken to be finite. For $g\in G_0$,

$$f(x_0)=f(D(g)x_0)=D'(g)f(x_0), \tag{2}$$

the first step because $g$ fixes $x_0$, the second by (1). Every operation that fixes the input fixes the output. The proof needs $f$ to be a single-valued function of $x$ and needs no continuity.

For a force, $D'=D$. Define

$$P=\frac{1}{|G_0|}\sum_{g\in G_0}D(g). \tag{3}$$

Multiplying by $D(g')$ reorders the sum, so $D(g')P=P$, and averaging this over $g'$ gives $P^2=P$. Since $D(g)^T=D(g^{-1})$ and inversion also reorders the sum, $P^T=P$. Thus $P$ is an orthogonal projector, and its range $X_0$ is the set of vectors fixed by all of $G_0$. Averaging (2) over $G_0$,

$$f(x)=Pf(x)\quad\text{for every } x\in X_0, \tag{4}$$

because each $x\in X_0$ is fixed by $G_0$ just as $x_0$ is. The force has no component along any displacement $d$ with $Pd=0$.

The output can have more symmetry than the input. A single vector predicted for a $D_{3h}$ cluster must lie on the threefold axis to be fixed by the rotation, and the horizontal mirror reverses it there, so it vanishes and is fixed by all of O(3).

### Equivariant networks

A message-passing layer carries scalars $s_{ic}$ and vectors $\mathbf v_{ic}$ on atom $i$ in channel $c$. With $r_{ij}$ the distance, $\hat{\mathbf r}_{ij}$ the unit vector from $i$ to $j$, and learned radial functions $\phi,\chi,\psi$,

$$s_{ic}\leftarrow s_{ic}+\sum_j\phi_c(r_{ij})s_{jc},\qquad \mathbf v_{ic}\leftarrow\mathbf v_{ic}+\sum_j\left[\chi_c(r_{ij})s_{jc}\hat{\mathbf r}_{ij}+\psi_c(r_{ij})\mathbf v_{jc}\right]. \tag{5}$$

Under an orthogonal $3\times3$ matrix $R$, distances are unchanged and $\hat{\mathbf r}\to R\hat{\mathbf r}$, so if $s\to s$ and $\mathbf v\to R\mathbf v$ before the layer, the same holds after it. A permutation relabels the terms of each sum. Channel mixing $\mathbf a_{ic}=\sum_dU_{cd}\mathbf v_{id}$ commutes with $R$, products $\mathbf a\cdot\mathbf b$ of two mixtures are invariant, and nonlinear functions act on scalars, which then multiply vectors. Composition preserves (1), since $f_2(f_1(Dx))=f_2(D'f_1(x))=D''f_2(f_1(x))$. A force read out as $\sum_cw_c\mathbf v_{ic}$ therefore obeys (4) for any weights, whether or not it is the gradient of an energy.

The group in (1) is the group of the model. For any $\mathbf c$, the triple product gives $R\mathbf c\cdot(R\mathbf a\times R\mathbf b)=\det R\;\mathbf c\cdot(\mathbf a\times\mathbf b)$, hence $R\mathbf a\times R\mathbf b=\det R\;R(\mathbf a\times\mathbf b)$. A layer that adds $\mathbf a\times\mathbf b$ to $\mathbf v$ is equivariant under proper rotations and need not be so under reflections.

A trigonal prism of six like atoms shows the difference. The atoms form one orbit, so a symmetric displacement is set by that of one atom. In $D_{3h}$ the atom lies on a mirror plane and must move in it: $\operatorname{tr}P=2$, the radius and the height. In the proper subgroup $D_3$, with projector $P_3$, no operation fixes the atom: $\operatorname{tr}P_3=3$, the third direction being a twist of the two triangles in opposite senses. For a two-layer, six-channel network of type (5) with random weights, applied to a randomly oriented prism of radius 1.9 and height 3.2 bohr, $\|(1-P)f\|/\|f\|=3\times10^{-16}$, which is round-off. With the cross product added the ratio is 0.54, while the ratio formed with $P_3$ stays at $4\times10^{-16}$.

### Energies, Hessians and symmetric stationary points

Let $E(Dx)=E(x)$ be twice differentiable, with $f=-\nabla E$ and Hessian $M$. The chain rule gives $D^T(\nabla E)(Dx)=\nabla E(x)$, and a second derivative gives $D^TM(Dx)D=M(x)$. With $D^T=D^{-1}$,

$$\nabla E(Dx)=D\,\nabla E(x),\qquad M(Dx)=D\,M(x)\,D^T. \tag{6}$$

The force is equivariant. For $x\in X_0$ and $g\in G_0$ the second relation reads $MD(g)=D(g)M$; averaging gives $MP=PM$, so

$$PM(1-P)=MP(1-P)=0. \tag{7}$$

To second order the symmetric and the symmetry-breaking displacements are uncoupled. If $E$ restricted to $X_0$ is stationary at $x_c$, then $v\cdot\nabla E=0$ for all $v\in X_0$, that is $P\nabla E=0$, and (4) gives $\nabla E=P\nabla E=0$. This is the principle of symmetric criticality. A minimum within $X_0$ passes any force test, and the force there carries no information on the block $(1-P)M(1-P)$. If a distorted minimum $x^*$ exists, all its images $D(g)x^*$ are minima of equal energy.

### Optimisers

The claim is that $x_n\in X_0$ for all $n$, by induction from $x_0\in X_0$. For steepest descent with momentum,

$$u_{n+1}=\mu u_n+h_nf(x_n),\qquad x_{n+1}=x_n+u_{n+1}. \tag{8}$$

If $x_n,u_n\in X_0$, then $f(x_n)\in X_0$ by (4), and a subspace is closed under linear combination, whatever the numbers $\mu$ and $h_n$. The initial velocity $u_0$ must lie in $X_0$, as $u_0=0$ does. For BFGS the step is along $-B_n\nabla E$ and, with $\sigma=x_{n+1}-x_n$, $\gamma=\nabla E_{n+1}-\nabla E_n$, $r=1/(\gamma\cdot\sigma)$,

$$B_{n+1}=(1-r\sigma\gamma^T)B_n(1-r\gamma\sigma^T)+r\sigma\sigma^T. \tag{9}$$

Suppose $DB_nD^T=B_n$ for $D=D(g)$, $g\in G_0$, which is true of $B_0\propto1$. Then $DB_n\nabla E=DB_nD^TD\nabla E=B_n\nabla E$, so the step lies in $X_0$, and so do $\sigma$ and $\gamma$. Then $D\sigma\gamma^TD^T=\sigma\gamma^T$, likewise for the other outer products, and $DB_{n+1}D^T=B_{n+1}$. For the flow $\dot x=f(x)$, both $x(t)$ and $Dx(t)$ solve the equation by (1) and start at $x_0$; if $f$ is Lipschitz the solution is unique, so $Dx(t)=x(t)$. A subspace is closed, so a limit of the iterates is in $X_0$ too.

Updates that rescale each Cartesian component by its own factor fall outside the proof. The first step of Adam is close to a fixed length times the sign of each force component. The vector $(1,0)$ maps to $(1,0)$, while its rotation by $120^\circ$, $(-\tfrac12,\tfrac{\sqrt3}{2})$, maps to $(-1,1)$, which is not the rotated output. Following a Hessian eigenvector $t$ with $Pt=0$ also leaves $X_0$, and by (4) no equivariant rule can supply that step: the choice between $t$ and $-t$, or of a direction within a degenerate eigenspace, is an extra input.

Give the prism the Morse energy $E=\sum_{i<j}D_e(e^{-2a(r_{ij}-r_0)}-2e^{-a(r_{ij}-r_0)})$ with round parameters $D_e=0.05$ Ha, $a=1$ bohr$^{-1}$, $r_0=3$ bohr. After 40 steps the asymmetry $\|(1-P)x\|$ is $3\times10^{-15}$ bohr for (8), both with $\mu=0$, $h=1$ and with $\mu=h=0.5$, and 0.77 bohr for Adam with step 0.01 bohr and decay rates 0.9 and 0.999; this measure is the distance from $X_0$ and also counts rigid rotation and translation. BFGS converges in 7 iterations to the prism of radius 1.653 and height 2.770 bohr, $E=-0.615914$ Ha. The twist spans the one-dimensional range of $P_3-P$, and $M$ commutes with both projectors, so the twist is an eigenvector. Finite differences of the gradient give its eigenvalue as $-0.0432$ Ha/bohr$^2$: the prism is a saddle. The twist is not its only unstable mode: the next eigenvalue is $-0.0387$ Ha/bohr$^2$. A twist of 0.01 bohr in either sense leads BFGS to an octahedron of edge 2.931 bohr at $-0.677211$ Ha, lower by $0.0613$ Ha. The seeded path has symmetry $D_3$ and its end point has more, which (2) allows.

### Finite seeds and round-off

Near a symmetric stationary point, let $q$ be the amplitude along an eigenvector of $M$ with eigenvalue $\kappa<0$ and $Pt=0$. To linear order the force along it is $-\kappa q$, and by (7) the symmetric motion does not drive it at this order. Steepest descent gives $q_{n+1}=(1+h|\kappa|)q_n$, so a seed $q_0$ reaches $q^*$ after

$$n^*=\frac{\ln(q^*/q_0)}{\ln(1+h|\kappa|)} \tag{10}$$

steps. A symmetric mode of curvature $K>0$, with $0<hK<1$, has force $f_0(1-hK)^n$ and meets the threshold $f_{\max}$ after

$$n_{\rm stop}=\frac{\ln(f_{\max}/f_0)}{\ln(1-hK)}. \tag{11}$$

The run stops at the saddle if $|\kappa|q_0(1+h|\kappa|)^{n_{\rm stop}}$ is small against $f_{\max}$, an estimate that takes $\kappa$ as constant along the path. In the ring below, started from $y=0$ where $|\kappa|$ is larger, a seed grows by a factor 41 in 33 steps against 23.5 from this estimate. Round-off supplies a seed that scales with the machine precision, so going from a 53-bit to a 24-bit significand in the force shortens (10) by about $29\ln2/\ln(1+h|\kappa|)$. Storage matters as well. If a coordinate is stored with spacing $\epsilon$, rounding to nearest discards an increment below $\epsilon/2$. For a mode with entries $\pm1$, and with no other force or noise acting, the increment is $h|\kappa||q|$, so a seed with

$$|q|<\frac{\epsilon}{2h|\kappa|} \tag{12}$$

does not grow. A symmetric force that has not died out adds to the increment and can carry a smaller seed past the rounding.

### The Peierls ring

Take the half-filled Su-Schrieffer-Heeger model of independent electrons on a ring of $N$ sites, $N$ even. Bond $i$ joins sites $i$ and $i+1$, has stretch $y_i$ and matrix element $\mathcal H_{i,i+1}=-(t_0-\alpha y_i)$, and

$$E(y)=2\sum_{\rm occ}\varepsilon+\frac K2\sum_iy_i^2. \tag{13}$$

With the density matrix $\varrho=2\sum_{\rm occ}cc^T$, the Hellmann-Feynman theorem and the two elements $\partial\mathcal H_{i,i+1}/\partial y_i=\partial\mathcal H_{i+1,i}/\partial y_i=\alpha$ give $f_i=-Ky_i-2\alpha\varrho_{i,i+1}$. Shifts and reflections of the ring permute the $y_i$ and leave the spectrum unchanged. For a uniform ring $G_0$ contains the one-site shift, so $X_0$ is the line $y_i=s$. A periodic cell of one bond has this line as its whole configuration space.

Set $y_i=s+(-1)^iq$ and $\tau=t_0-\alpha s>0$, so that even bonds have hopping $\tau-\alpha q$ and odd bonds $\tau+\alpha q$. Try amplitudes $Ae^{ikl}$ on even sites $l$ and $Be^{ikl}$ on odd sites. An even site has the even bond forward and the odd bond backward:

$$\varepsilon A=-\left[(\tau-\alpha q)e^{ik}+(\tau+\alpha q)e^{-ik}\right]B=-\left[2\tau\cos k-2i\alpha q\sin k\right]B.$$

The odd-site equation has the conjugate bracket, and the product of the two gives

$$\varepsilon=\pm2w_k,\qquad w_k=\sqrt{\tau^2\cos^2k+\alpha^2q^2\sin^2k}. \tag{14}$$

Periodicity requires $k=2\pi m/N$, and $k+\pi$ repeats $k$ with $B\to-B$, leaving $N/2$ values. Filling the lower branch twice and using $\sum_i(-1)^i=0$ in $\sum y_i^2$,

$$E(s,q)=-4\sum_kw_k+\frac{NK}2(s^2+q^2). \tag{15}$$

For $N=4n+2$, $m=-n,\dots,n$ and $|k|\le\pi/2-\pi/N$, so $\cos k>0$, a gap is open and $E$ is smooth. Expanding the root, $w_k=\tau\cos k+\alpha^2q^2\sin^2k/(2\tau\cos k)+O(q^4)$. The geometric series gives $\sum_k\cos k=\sin[(2n+1)\pi/N]/\sin(\pi/N)=1/\sin(\pi/N)$. With $S_N=\sum_k\sin^2k/\cos k$,

$$E=-\frac{4(t_0-\alpha s)}{\sin(\pi/N)}-\frac{2\alpha^2S_N}{\tau}q^2+\frac{NK}2(s^2+q^2)+O(q^4). \tag{16}$$

No term is odd in $q$, since the one-site shift sends $q\to-q$. At $q=0$ the force per bond is $-N^{-1}\partial E/\partial s=-f_0-Ks$ with $f_0=4\alpha/[N\sin(\pi/N)]$, so the symmetric curvature is $K$. The alternating vector has squared norm $N$, so its Hessian eigenvalue is $N^{-1}\partial^2E/\partial q^2$:

$$s_0=-\frac{f_0}{K},\qquad\kappa=K-\frac{4\alpha^2S_N}{N\tau}. \tag{17}$$

For large $N$, write $S_N=\sum\sec k-\sum\cos k$ and $k=\pm(\pi/2-x_j)$, $x_j=(2j+1)\pi/N$, so $\sec k=1/\sin x_j$. As $1/\sin x-1/x$ is bounded on $(0,\pi/2]$, $(\pi/N)S_N=2\sum_{j<N/4}(2j+1)^{-1}+O(1)=\ln N+O(1)$. Since $s_0\to-4\alpha/\pi K$, $\tau$ stays finite and $\kappa=-(4\alpha^2/\pi\tau)\ln N+O(1)$: in this model a long enough uniform ring is a saddle for any $K$.

Take round parameters $t_0=0.1$ Ha, $\alpha=0.1$ Ha/bohr, $K=0.2$ Ha/bohr$^2$. The curvature $\kappa$ is $+0.0100$ Ha/bohr$^2$ at $N=14$ and $-0.0100$ at $N=18$. For $N=30$, $f_0=0.4/[30\sin(\pi/30)]=0.12756$ Ha/bohr, $s_0=-0.12756/0.2=-0.6378$ bohr and $\tau=0.1+0.06378=0.16378$ Ha. The fifteen terms of $S_{30}$ sum to 30.734, so

$$\kappa=0.2-\frac{4(0.01)(30.734)}{30(0.16378)}=0.2-0.25021=-0.05021\ \text{Ha/bohr}^2.$$

The next eigenvalue of the Hessian, from finite differences of $f_i$, is $+0.0564$, so the saddle has one unstable direction. With $h=2$ bohr$^2$/Ha the growth factor is $1.10041$ and the symmetric factor $1-0.4=0.6$. From $y=0$, (11) gives $\ln(10^{-8}/0.12756)/\ln0.6=32.03$, and steepest descent with $\varrho$ from numerical diagonalisation stops at step 33 with $|q|\approx2\times10^{-15}$ bohr. Seeds of $10^{-8}$ and $10^{-12}$ bohr placed at $s_0$ pass $q^*=10^{-3}$ bohr at steps 121 and 217, the integers above the values 120.3 and 216.6 of (10).

Continued with no seed and no stopping test, double-precision coordinates pass $q^*$ at step 314 with double-precision forces and at step 112 with single-precision forces. The difference, 202, is near the estimate $29\ln2/\ln1.10041=210$, which cannot be sharp because the size of a round-off seed is erratic; these counts depend on the machine. A third run stored the coordinates in single precision and rounded the eigenvectors from a double-precision diagonalisation. It had not escaped after 2000 steps and ended with $q=0$, inside the bound (12), which is $6.0\times10^{-8}/(2\cdot2\cdot0.05021)=3.0\times10^{-7}$ bohr. Round-off is not a dependable seed.

The dimerised stationary point follows from the derivatives of (15), using $\partial\tau/\partial s=-\alpha$:

$$4\alpha\tau\sum_k\frac{\cos^2k}{w_k}+NKs=0,\qquad q\left[NK-4\alpha^2\sum_k\frac{\sin^2k}{w_k}\right]=0. \tag{18}$$

A numerical root search on the bracket and the first equation gives $s=-0.6288$, $q=\pm0.1809$ bohr, the two signs being images under the shift. Steepest descent from seeds of $\pm10^{-3}$ bohr reaches the same two points; since that path keeps the two-site shift, it does not probe the curvature outside the $(s,q)$ plane. The lowest eigenvalue of the full Hessian at the dimerised point is $+0.0603$ Ha/bohr$^2$, so both points are minima. The energy falls from $-5.047017$ to $-5.057217$ Ha, a gain of $0.0102$ Ha or 0.278 eV. The gap, $4w_k$ at $k=\pi/2-\pi/N$, rises from $4\tau\sin(\pi/30)=0.0685$ Ha to $0.0991$ Ha, or 2.70 eV.

### First-order Jahn-Teller points

For $N=4n$ the set of $k$ contains $\pi/2$, where (14) gives $w=\alpha|q|$. The energy (15) gains a term $-4\alpha|q|$, and $-\partial E/\partial q\to\pm4\alpha$ as $q\to0^\pm$, which is $\pm0.4$ Ha/bohr here, as diagonalisation of the $N=32$ ring at $q=\pm10^{-7}$ bohr also gives. At $q=0$ two electrons share two degenerate orbitals, and $f$ is not a function of $y$ alone. With one electron in each, $\varrho$ is a sum of projectors on whole eigenspaces, commutes with the shift, and gives no alternating force. Filling one orbital of the pair can give a finite alternating force; (2) then applies to the input made of geometry and electronic state, whose stabiliser is smaller.

The two-dimensional case is an equilateral trimer with a doubly degenerate ground state. In complex notation for the plane, atom $j$ sits at angle $\theta_j=\pi/2+2\pi j/3$, and the unit $e'$ displacement is $d_j(\varphi)=e^{i(\varphi-\theta_j)}/\sqrt3$, linear in $(\cos\varphi,\sin\varphi)$. A rotation by $2\pi/3$ carries atom $j$ to $j+1$ with displacement $e^{2\pi i/3}d_j=e^{i(\varphi+4\pi/3-\theta_{j+1})}/\sqrt3$, so $\varphi\to\varphi+4\pi/3$. The three images sum to zero, so $Pd=0$.

For a displacement $\rho d$, degenerate perturbation theory gives first-order shifts $\rho$ times the eigenvalues of the real symmetric $2\times2$ matrix $W_{mn}=\langle m|d\cdot\nabla\mathcal H|n\rangle$. The mean $\bar E$ of the two levels is half the trace of $\mathcal H$ over the pair, smooth while the third level stays apart, and invariant. By (4), $\tfrac12\operatorname{tr}W=d\cdot\nabla\bar E=0$. The eigenvalues are then $\pm\lambda$ with $\lambda^2=\tfrac12\operatorname{tr}W^2$. Since $W$ is linear in $d$, $\lambda^2=a_0+a_1\cos2\varphi+a_2\sin2\varphi$. The rotation leaves the spectrum unchanged and shifts $2\varphi$ by $8\pi/3$, not a multiple of $2\pi$, which forces $a_1=a_2=0$. With $F=\sqrt{a_0}$,

$$E_\pm=E_0\pm F\rho+O(\rho^2). \tag{19}$$

If $F\ne0$ the lower sheet is a cone with no gradient at the apex. The flow has a solution $\rho=Ft$, to leading order, in each direction $\varphi$, so the uniqueness argument fails, and steepest descent, $\rho_{n+1}=\rho_n+hF$, needs $\rho^*/(hF)$ steps for any small seed.

A model returns a definite force at the apex, and (4) makes $d\cdot f(x_0)=0$. If $f$ is Lipschitz with constant $L$, then $|d\cdot f(x_0+\rho d)|\le L\rho$, while the true force is $F+O(\rho)$:

$$\text{force error along } d\ \ge\ F-L\rho-O(\rho). \tag{20}$$

The error tends to $F$ at the apex, whatever the training data. The rounded cone $-\sqrt{F^2\rho^2+\Delta^2}=-\Delta-F^2\rho^2/2\Delta+\dots$ has curvature $-F^2/\Delta$ and force $F^2\rho/\sqrt{F^2\rho^2+\Delta^2}\le L\rho$ with $L=F^2/\Delta$. It replaces the apex by a smooth stationary point, where (10) governs the escape.

For equilateral H$_3$, full configuration interaction in the 6-31G basis has six Löwdin orbitals and $15\times6=90$ determinants for two up-spin and one down-spin electron, and the matrix is diagonalised directly. The level is nonrelativistic, with clamped nuclei and no polarisation or diffuse functions, so the numbers belong to this basis. At side 1.8 bohr, central differences give $\nabla\bar E$ a breathing component of $-0.0652$ Ha/bohr and a remainder of norm $5\times10^{-11}$. A one-dimensional minimisation over the side gives 2.262 bohr and $E_0=-1.5225$ Ha, a degenerate doublet pair with the next level, a quartet, 0.222 Ha higher. An equivariant model that is accurate on $X_0$ relaxes to this point and reports zero force. There $W$, from central differences of the matrix, has eigenvalues $\pm0.13727$ Ha/bohr at $\varphi=0$, 0.7, 2.0 and $\pi$, and the one-sided slope of the lowest level, extrapolated from $\rho=5\times10^{-4}$ and $10^{-3}$ bohr, is $-0.13727$ at each angle. Thus $F=0.137$ Ha/bohr, or 3.74 eV/bohr. These values are not converged in the basis. Full configuration interaction in cc-pVDZ, aug-cc-pVDZ and cc-pVTZ moves the side to about 2.05, 2.02 and 2.00 bohr, $E_0$ to $-1.558$, $-1.565$ and $-1.569$ Ha, and $F$ to 0.143, 0.132 and 0.140 Ha/bohr; in aug-cc-pVDZ the next level is a doublet only 0.12 Ha higher. The cone and the size of $F$, 0.13 to 0.14 Ha/bohr, persist.

A round $\Delta=0.005$ Ha gives $L=0.13727^2/0.005=3.769$ Ha/bohr$^2$. At $\rho=0.01$ bohr and $\varphi=0.7$ the computed force is 0.13699 and the rounded one 0.03634 Ha/bohr, an error of 0.10065, above $F-L\rho=0.0996$. At $\rho=0.002$ bohr the forces are 0.13722 and 0.00753, an error of 0.12969, or 95% of the computed force. At this angle the error lies about $4\times10^{-5}$ below $F-L\rho=0.12974$, because the computed force has fallen $6\times10^{-5}$ below $F$, more than the $1\times10^{-5}$ by which the rounded force lies below $L\rho$: the $O(\rho)$ term of (20) cannot be dropped. That term depends on $\varphi$: the error lies $2.5\times10^{-4}$ below $F-L\rho$ at $\varphi=0$ and $2\times10^{-5}$ above it at $\varphi=\pi/3$. With $h=0.01$ bohr$^2$/Ha and $\rho^*=0.01$ bohr, descent on the ideal cone takes 8 steps from seeds of $10^{-6}$ and $10^{-12}$ bohr alike, the integer above $0.01/(0.01\times0.13727)=7.3$. On the rounded cone it takes 250 and 623 steps, and (10) gives $\ln10^6/\ln1.03769=373.4$ for the difference.

By (7) the Hessian at a symmetric stationary point splits into $PMP$ on $X_0$ and $(1-P)M(1-P)$ on its complement. The point is a minimum of a smooth model, for the displacements the cell can hold, if both blocks are positive definite on their own subspaces once rigid translations and rotations are set aside; a negative eigenvalue in either makes it unstable. The cell must therefore contain the suspected mode. A seed placed along one mode of the relaxed structure must produce a force component above $f_{\max}$, since a smaller one can be accepted as converged, and must stay small enough for the linear order to hold. It opens every displacement fixed by the stabiliser of the seeded structure, so an escape does not by itself show that the seeded mode is unstable: in the $N=30$ ring a seed of 0.05 bohr on the stable mode $\cos(2\pi\cdot5i/30)$, of curvature $+0.193$ Ha/bohr$^2$, ends at the dimerised structure, while one of 0.01 bohr meets the force threshold of $10^{-8}$ Ha/bohr close to the saddle and is stopped there, with an alternating amplitude of $1.3\times10^{-7}$ bohr that would grow if the run were continued.
